# Out-of-plane shear in equibiaxially strained cubic films and its Christoffel criterion: a program that tests the result

```python
"""Out-of-plane shear of equibiaxially strained cubic films.
Result under test: with displacement gradient H = e*I + a n^T, a free top face
gives Gamma a = -e*B*n, where Gamma_ij = C_ikjl n_k n_l (Christoffel matrix),
B = C11 + 2*C12, e = in-plane misfit strain, n = unit film normal.
The shear (part of a normal to n) vanishes only if n is an eigenvector of Gamma:
for Delta = C11 - C12 - 2*C44 nonzero, only <001>, <110> and <111>.
Stiffness in GPa, lengths in nm, shear in engineering convention."""
from math import gcd
import numpy as np
import sympy as sp
from scipy.constants import e as charge
from scipy.optimize import brentq

PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def stiffness_tensor(c):
    c11, c12, c44 = c
    m = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    m[:3, :3] += c12
    full = np.zeros((3, 3, 3, 3))
    for p, (i, j) in enumerate(PAIRS):
        for q, (k, l) in enumerate(PAIRS):
            for r, s in {(i, j), (j, i)}:
                for u, v in {(k, l), (l, k)}:
                    full[r, s, u, v] = m[p, q]
    return full


def frame(hkl):
    """Rows: in-plane t, in-plane b, normal n; t = [l l -2h] for (hhl)."""
    h, k, l = hkl
    n = np.array(hkl, float) / np.linalg.norm(hkl)
    if h == k:
        t = np.array([l, l, -2 * h], float)
    else:
        t = np.cross(n, [1.0, 0.0, 0.0])
    t /= np.linalg.norm(t)
    return np.array([t, np.cross(n, t), n])


def direct_film(hkl, c, e1, e2, shear_allowed=True):
    """Solve the free-face conditions in the rotated six-component form."""
    r = frame(hkl)
    rotated = np.einsum('ai,bj,ck,dl,ijkl->abcd', r, r, r, r,
                        stiffness_tensor(c), optimize=True)
    m = np.array([[rotated[i, j, k, l] for k, l in PAIRS] for i, j in PAIRS])
    strain = np.array([e1, e2, 0, 0, 0, 0], float)
    free = [2, 3, 4] if shear_allowed else [2]
    strain[free] = -np.linalg.solve(m[np.ix_(free, free)], (m @ strain)[free])
    stress = m @ strain
    return strain, stress, 0.5 * strain @ stress


def christoffel(hkl, c):
    n = frame(hkl)[2]
    return np.einsum('ikjl,k,l->ij', stiffness_tensor(c), n, n)


def closed_form(hkl, c, e):
    """a_n, a_t, Gamma_nn, Gamma_nt, Gamma_tt for an (hhl) film."""
    c11, c12, c44 = c
    delta = c11 - c12 - 2 * c44
    t, _, n = frame(hkl)
    gnn = c12 + 2 * c44 + delta * np.sum(n**4)
    gnt = delta * np.sum(n**3 * t)
    gtt = c44 + delta * np.sum(n**2 * t**2)
    det = gnn * gtt - gnt**2
    load = e * (c11 + 2 * c12)
    return -load * gtt / det, load * gnt / det, gnn, gnt, gtt


# Rough typical values, silicon-germanium with about 20 % Ge on silicon
C = (160.0, 60.0, 80.0)
misfit = -0.008
thickness = 10.0
B = C[0] + 2 * C[1]
delta = C[0] - C[1] - 2 * C[2]

# Closed formulas against the direct solution, several (hhl) normals
normals = [(0, 0, 1), (1, 1, 3), (1, 1, 2), (1, 1, 1), (3, 3, 1), (1, 1, 0)]
table = []
for hkl in normals:
    s, _, _ = direct_film(hkl, C, misfit, misfit)
    an, at = closed_form(hkl, C, misfit)[:2]
    assert abs(s[2] - misfit - an) < 1e-13
    assert abs(s[4] - at) < 1e-13 and abs(s[3]) < 1e-13
    table.append((hkl, s[2], s[4]))
shear_of = {row[0]: row[2] for row in table}
assert shear_of[(1, 1, 3)] * shear_of[(3, 3, 1)] < 0  # sign flips at (111)

# Which normals are shear free? Both signs of Delta
expected = {(0, 0, 1), (0, 1, 1), (1, 1, 1)}
scanned = 0
for c in (C, (160.0, 60.0, 30.0)):
    d = c[0] - c[1] - 2 * c[2]
    shear_free, eigen = set(), set()
    scanned = 0
    for h in range(5):
        for k in range(h, 5):
            for l in range(max(k, 1), 5):
                if gcd(gcd(h, k), l) != 1:
                    continue
                scanned += 1
                hkl = (h, k, l)
                n = frame(hkl)[2]
                s = direct_film(hkl, c, misfit, misfit)[0]
                if np.hypot(s[3], s[4]) < 1e-12:
                    shear_free.add(hkl)
                cross = np.cross(n, christoffel(hkl, c) @ n)
                if np.linalg.norm(cross) < 1e-10:
                    eigen.add(hkl)
                rule = [d * n[i] * n[j] * (n[j]**2 - n[i]**2)
                        for i, j in ((1, 2), (2, 0), (0, 1))]
                assert np.allclose(cross, rule, atol=1e-11)
    assert shear_free == expected and eigen == expected

# Elastic isotropy removes the shear; in an anisotropic (111) film,
# unequal in-plane strain produces it
iso = direct_film((1, 1, 3), (160.0, 60.0, 50.0), misfit, misfit)[0]
assert np.hypot(iso[3], iso[4]) < 1e-13
uniaxial = direct_film((1, 1, 1), C, misfit, 0.0)[0]
assert abs(uniaxial[4]) > 1e-4

# Mechanism on (113): forbid the shear, then release it
hkl = (1, 1, 3)
an, at, gnn, gnt, gtt = closed_form(hkl, C, misfit)
free_strain, _, free_energy = direct_film(hkl, C, misfit, misfit)
held_strain, held_stress, held_energy = direct_film(
    hkl, C, misfit, misfit, shear_allowed=False)
assert abs(held_stress[4] + misfit * B * gnt / gnn) < 1e-12
gain = (misfit * B)**2 * gnt**2 / (2 * gnn * (gnn * gtt - gnt**2))
assert abs(held_energy - free_energy - gain) < 1e-14
tilt = np.degrees(np.arctan2(free_strain[4], 1 + free_strain[2]))

# Sound polarization along [113] from the full Christoffel matrix
eigval, eigvec = np.linalg.eigh(christoffel(hkl, C))
assert eigval[0] > 0
t113, _, n113 = frame(hkl)
pol = eigvec[:, -1] * np.sign(eigvec[:, -1] @ n113)
pol_angle = np.degrees(np.arctan2(pol @ t113, pol @ n113))
a_angle = np.degrees(np.arctan2(at, an))
assert abs(pol_angle) > 1 and abs(pol_angle - a_angle) > 1
for sym in ((0, 0, 1), (1, 1, 0), (1, 1, 1)):
    top = np.linalg.eigh(christoffel(sym, C))[1][:, -1]
    assert abs(abs(top @ frame(sym)[2]) - 1) < 1e-12

# Nonlinear elasticity: energy in Green strain, rough third-order constants
THIRD = dict(c111=-800, c112=-450, c123=-60, c144=15, c155=-310, c456=-60)
x = sp.symbols('x1:7')
p, g = x[:3], x[3:]
energy = (sp.Rational(1, 2) * (C[0] * sum(v**2 for v in p)
                               + C[2] * sum(v**2 for v in g))
          + C[1] * (p[0] * p[1] + p[1] * p[2] + p[2] * p[0])
          + THIRD['c123'] * p[0] * p[1] * p[2]
          + THIRD['c456'] * g[0] * g[1] * g[2])
for i in range(3):
    j, k = (i + 1) % 3, (i + 2) % 3
    energy += (sp.Rational(1, 6) * THIRD['c111'] * p[i]**3
               + sp.Rational(1, 2) * THIRD['c112'] * p[i]**2 * (p[j] + p[k])
               + sp.Rational(1, 2) * THIRD['c144'] * p[i] * g[i]**2
               + sp.Rational(1, 2) * THIRD['c155'] * p[i]
               * (g[j]**2 + g[k]**2))
stress_function = sp.lambdify(x, [sp.diff(energy, v) for v in x], 'numpy')


def nonlinear_film(hkl, e):
    """Vector a (components t, b, n) with zero traction at finite strain."""
    r = frame(hkl)
    n = r[2]
    gamma = christoffel(hkl, C)
    a = 0.3 * abs(e) * np.array([1.0, -0.5, 0.7])  # deliberately sheared start
    for _ in range(200):
        grad = e * np.eye(3) + np.outer(a, n)
        green = 0.5 * (grad + grad.T + grad.T @ grad)
        v = [green[i, j] * (1 if i == j else 2) for i, j in PAIRS]
        s = stress_function(*v)
        tensor = np.array([[s[0], s[5], s[4]],
                           [s[5], s[1], s[3]],
                           [s[4], s[3], s[2]]], float)
        traction = tensor @ n
        a = a - np.linalg.solve(gamma, traction)
    assert np.linalg.norm(traction) < 1e-10
    return r @ a


for sym in ((0, 0, 1), (1, 1, 0), (1, 1, 1)):
    assert np.hypot(*nonlinear_film(sym, misfit)[:2]) < 1e-11
tiny = nonlinear_film(hkl, -1e-5)
assert abs(tiny[0] / -1e-5 - at / misfit) < 2e-3 * abs(at / misfit)
nonlinear = nonlinear_film(hkl, misfit)

# Other neglected effects, with rough sizes. The critical thickness is for (001);
# on (113) it is only about 7 to 8 nm, so the 10 nm example film exceeds it and
# its coherence is an assumption
stiffer = closed_form(hkl, (C[0], C[1], 1.05 * C[2]), misfit)[1]
expansion_difference, temperature_rise = 0.6e-6, 600.0
thermal_strain = expansion_difference * temperature_rise
wafer = 700e3
substrate_share = 4 * thickness / wafer
poisson = C[1] / (C[0] + C[1])
lattice = 0.55
burgers = lattice / np.sqrt(2)
cos60 = 0.5
prefactor = burgers * (1 - poisson * cos60**2) / (
    8 * np.pi * abs(misfit) * (1 + poisson) * cos60)
critical = brentq(lambda h: h - prefactor * (np.log(h / burgers) + 1),
                  burgers, 1e4)
to_mev = 1e9 * 1e-27 / charge * 1e3  # GPa to meV per cubic nm


def tidy(value):
    return round(100 * value, 4) + 0.0


print(f"C11, C12, C44 = {C[0]:.0f}, {C[1]:.0f}, {C[2]:.0f} GPa")
print(f"B = C11+2C12 = {B:.0f} GPa; Delta = {delta:.0f} GPa")
print(f"misfit strain e = {100*misfit:.2f} %; thickness = {thickness:.0f} nm")
print("film normal: normal strain (%), shear along [l l -2h] (%)")
for name, normal, shear in table:
    print(f"  {name}: {tidy(normal):.4f}, {tidy(shear):.4f}")
print(f"normals scanned per stiffness set: {scanned}")
print(f"shear-free normals found: {sorted(shear_free)}")
print(f"(113) Gamma_nn = {gnn:.3f} GPa")
print(f"(113) Gamma_nt = {gnt:.3f} GPa")
print(f"(113) Gamma_tt = {gtt:.3f} GPa")
print(f"(113) a_n = {100*an:.4f} %; a_t = {100*at:.4f} %")
print(f"(113) tilt of film [113] row toward [33-2] = {tilt:.4f} degree")
print(f"(113) lateral offset at film top = {at*thickness:.4f} nm")
print(f"(113) normal strain, shear forbidden = {100*held_strain[2]:.4f} %")
print(f"(113) traction, shear forbidden = {1e3*held_stress[4]:.1f} MPa")
print(f"(113) energy, shear forbidden = {held_energy*to_mev:.2f} meV/nm^3")
print(f"(113) energy, shear free = {free_energy*to_mev:.2f} meV/nm^3")
print(f"(113) energy released by shear = {gain*to_mev:.3f} meV/nm^3")
print(f"(113) released fraction = {100*gain/held_energy:.2f} %")
print(f"[113] sound polarization angle from n = {pol_angle:.2f} degree")
print(f"(113) angle of a from n = {a_angle:.2f} degree")
print(f"(111) shear, strain e along [11-2] only = {100*uniaxial[4]:.4f} %")
print("rough third-order constants (GPa): "
      + ", ".join(f"{k.upper()}={v}" for k, v in THIRD.items()))
print(f"(113) nonlinear shear = {100*nonlinear[0]:.4f} %")
print(f"  relative change = {100*(nonlinear[0]/at-1):.1f} %")
print(f"(113) shear with C44 raised 5 % = {100*stiffer:.4f} %")
print(f"  relative change = {100*(stiffer/at-1):.1f} %")
print(f"rough expansion difference = {expansion_difference*1e6:.1f}e-6 /K")
print(f"growth temperature above room = {temperature_rise:.0f} K")
print(f"thermal part of misfit = {100*thermal_strain:.3f} %")
print(f"  relative to misfit = {100*thermal_strain/abs(misfit):.1f} %")
print(f"wafer thickness = {wafer/1e3:.0f} micrometre")
print(f"misfit share taken by wafer = {100*substrate_share:.4f} %")
print(f"Poisson ratio = {poisson:.3f}; Burgers length = {burgers:.3f} nm")
print(f"critical thickness, (001) geometry = {critical:.1f} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
C11, C12, C44 = 160, 60, 80 GPa
B = C11+2C12 = 280 GPa; Delta = -60 GPa
misfit strain e = -0.80 %; thickness = 10 nm
film normal: normal strain (%), shear along [l l -2h] (%)
  (0, 0, 1): 0.6000, 0.0000
  (1, 1, 3): 0.4830, -0.3242
  (1, 1, 2): 0.4000, -0.2828
  (1, 1, 1): 0.3200, 0.0000
  (3, 3, 1): 0.3637, 0.0869
  (1, 1, 0): 0.3789, 0.0000
normals scanned per stiffness set: 22
shear-free normals found: [(0, 0, 1), (0, 1, 1), (1, 1, 1)]
(113) Gamma_nn = 178.843 GPa
(113) Gamma_nt = 16.830 GPa
(113) Gamma_tt = 66.612 GPa
(113) a_n = 1.2830 %; a_t = -0.3242 %
(113) tilt of film [113] row toward [33-2] = -0.1848 degree
(113) lateral offset at film top = -0.0324 nm
(113) normal strain, shear forbidden = 0.4525 %
(113) traction, shear forbidden = 210.8 MPa
(113) energy, shear forbidden = 80.22 meV/nm^3
(113) energy, shear free = 78.08 meV/nm^3
(113) energy released by shear = 2.133 meV/nm^3
(113) released fraction = 2.66 %
[113] sound polarization angle from n = 8.35 degree
(113) angle of a from n = -14.18 degree
(111) shear, strain e along [11-2] only = 0.1886 %
rough third-order constants (GPa): C111=-800, C112=-450, C123=-60, C144=15, C155=-310, C456=-60
(113) nonlinear shear = -0.3169 %
  relative change = -2.2 %
(113) shear with C44 raised 5 % = -0.3526 %
  relative change = 8.8 %
rough expansion difference = 0.6e-6 /K
growth temperature above room = 600 K
thermal part of misfit = 0.036 %
  relative to misfit = 4.5 %
wafer thickness = 700 micrometre
misfit share taken by wafer = 0.0057 %
Poisson ratio = 0.273; Burgers length = 0.389 nm
critical thickness, (001) geometry = 12.7 nm
ALL CHECKS PASSED
```
